**Finite-strain test of the periodic many-body dispersion stress**

The program tests dE/dε_ab = mean over k of ¼ Tr[C^(−1/2) dC/dε_ab], where E is the MBD energy per cell, ε the strain and C(k) the matrix of coupled dipole oscillators; the stress is this derivative divided by the cell volume. The dipole sums use Ewald splitting with parameter γ, and k-points keep their fractional coordinates under strain. The program asserts that all nine analytic components agree with energy differences, and that the simple central-difference error falls as the square of the step. It also compares the Ewald tensor, and the slope of the energy along one strain direction, with a direct lattice sum, at a general k-point and at the zone centre. Further assertions cover independence of γ, symmetry of the total, strain at fixed Cartesian k, the limit k → 0, a doubled cell, and oscillator parameters that respond to strain. For the two-oscillator model cell, the largest difference between analytic and finite-strain derivatives is 2.5×10⁻¹² hartree. The pressure is −0.358 GPa on the 4×4×4 mesh. The k response depends on which of the equivalent k-points are used; with fractions between −½ and ½, its contribution to the mean stress is −0.057 GPa on the 8×8×8 mesh.

## Numerical verification

```python
"""Stress of periodic many-body dispersion (MBD), tested by finite strain.

Result under test, in atomic units:
  E = mean_k [ 1/2 Tr sqrt(C(k)) ] - 3/2 sum_i omega_i
  C_ij(k) = omega_i^2 delta_ij + omega_i omega_j sqrt(alpha_i alpha_j) T_ij(k)
  dE/d eps_ab = mean_k 1/4 Tr[ C^(-1/2) dC/d eps_ab ],  stress = (dE/d eps)/V
T_ij(k) is the lattice sum of damped dipole tensors with phase exp(-i k.d),
d = r_i - r_j + L.  It is evaluated by Ewald summation with splitting gamma.
alpha: polarizability, omega: frequency, radii: damping radii, eps: strain.
Cell vectors are rows; positions and k-points are given as fractions.
The analytic derivative is compared with differences of energies, also with
energies from a direct lattice sum that uses no Ewald splitting.
"""
import numpy as np
from scipy import constants
from scipy.special import erfc, expit

EYE = np.eye(3)
BETA, STEEP = 0.8, 6.0


def integer_grid(m):
    line = np.arange(-m, m + 1)
    return np.stack(np.meshgrid(line, line, line, indexing="ij"),
                    axis=-1).reshape(-1, 3)


GRID = integer_grid(5)
WIDE_GRID = integer_grid(32)


def images(cell, frac, i, j, grid):
    """Fractional and Cartesian separations, without an atom's own position."""
    kept = grid if i != j else grid[np.any(grid != 0, axis=1)]
    sep = frac[i] - frac[j] + kept
    return sep, sep @ cell


def screened_radial(r, gamma):
    """Radial functions from repeated differentiation of erfc(gamma r)/r."""
    gauss = np.exp(-(gamma * r) ** 2) / (gamma * np.sqrt(np.pi))
    b1 = (erfc(gamma * r) / r + 2 * gamma**2 * gauss) / r**2
    b2 = (3 * b1 + (2 * gamma**2) ** 2 * gauss) / r**2
    b3 = (5 * b2 + (2 * gamma**2) ** 3 * gauss) / r**2
    return b1, b2, b3


def bare_tensor(d, r):
    outer = d[:, :, None] * d[:, None, :]
    return EYE / r[:, None, None] ** 3 - 3 * outer / r[:, None, None] ** 5


def real_kernel(d, reach, gamma):
    """Short-range Ewald part plus the damping correction (f-1) T_bare."""
    r = np.linalg.norm(d, axis=1)
    b1, b2, _ = screened_radial(r, gamma)
    outer = d[:, :, None] * d[:, None, :]
    f_minus_1 = -expit(-STEEP * (r / reach - 1))
    return (b1[:, None, None] * EYE - b2[:, None, None] * outer
            + f_minus_1[:, None, None] * bare_tensor(d, r))


def real_kernel_slopes(d, reach, gamma):
    """Cartesian gradient [l,a,c,d] and derivative with respect to reach."""
    r = np.linalg.norm(d, axis=1)
    _, b2, b3 = screened_radial(r, gamma)
    x = STEEP * (r / reach - 1)
    f_minus_1 = -expit(-x)
    bell = expit(x) * expit(-x)
    bare = bare_tensor(d, r)
    mixed = (np.einsum("la,cd->lacd", d, EYE)
             + np.einsum("ld,ac->lacd", d, EYE)
             + np.einsum("lc,ad->lacd", d, EYE))
    triple = d[:, :, None, None] * d[:, None, :, None] * d[:, None, None, :]
    c2 = b2 + 3 * f_minus_1 / r**5
    c3 = b3 + 15 * f_minus_1 / r**7
    radial = (bell * STEEP / reach / r)[:, None] * d
    gradient = (-c2[:, None, None, None] * mixed
                + c3[:, None, None, None] * triple
                + radial[:, :, None, None] * bare[:, None, :, :])
    by_reach = (-bell * STEEP * r / reach**2)[:, None, None] * bare
    return gradient, by_reach


def structure_phases(frac):
    differences = (frac[:, None, :] - frac[None, :, :]).reshape(-1, 3)
    return np.exp(2j * np.pi * GRID @ differences.T)


def ewald_tensor(cell, frac, radii, kfracs, gamma, surface=1.0):
    """T[k,i,c,j,d]; surface=1: spherical sum at k=0, surface=0: no field."""
    n = len(frac)
    volume = abs(np.linalg.det(cell))
    recip = 2 * np.pi * np.linalg.inv(cell).T
    tensor = np.zeros((len(kfracs), n, 3, n, 3), complex)
    for i in range(n):
        for j in range(n):
            sep, d = images(cell, frac, i, j, GRID)
            kernel = real_kernel(d, BETA * (radii[i] + radii[j]), gamma)
            phase = np.exp(-2j * np.pi * kfracs @ sep.T)
            tensor[:, i, :, j, :] += (phase @ kernel.reshape(-1, 9)
                                      ).reshape(-1, 3, 3)
        tensor[:, i, :, i, :] -= 4 * gamma**3 / (3 * np.sqrt(np.pi)) * EYE
    structure = structure_phases(frac)
    for m, kfrac in enumerate(kfracs):
        q = (GRID + kfrac) @ recip
        q2 = np.sum(q * q, axis=1)
        ok = q2 > 1e-18
        q, q2 = q[ok], q2[ok]
        factor = 4 * np.pi / volume * np.exp(-q2 / (4 * gamma**2)) / q2
        kernel = factor[:, None, None] * q[:, :, None] * q[:, None, :]
        block = (structure[ok].T @ kernel.reshape(-1, 9)).reshape(n, n, 3, 3)
        if not ok.all():
            block = block + surface * 4 * np.pi / (3 * volume) * EYE
        tensor[m] += block.transpose(0, 2, 1, 3)
    return tensor


def direct_tensor(cell, frac, radii, kfrac):
    """Plain lattice sum with a smooth, wide spherical cutoff; no Ewald."""
    n = len(frac)
    tensor = np.zeros((1, n, 3, n, 3), complex)
    for i in range(n):
        for j in range(i, n):
            sep, d = images(cell, frac, i, j, WIDE_GRID)
            r = np.linalg.norm(d, axis=1)
            reach = BETA * (radii[i] + radii[j])
            weight = (expit(STEEP * (r / reach - 1))
                      * 0.5 * erfc((r - 110.0) / 26.0)
                      * np.exp(-2j * np.pi * sep @ kfrac))
            value = (EYE * np.sum(weight / r**3)
                     - 3 * (d * (weight / r**5)[:, None]).T @ d)
            tensor[0, i, :, j, :] = value
            if i != j:
                tensor[0, j, :, i, :] = value.conj().T
    return tensor


def coupling_matrix(tensor, alpha, omega):
    n = len(alpha)
    s = omega * np.sqrt(alpha)
    matrix = tensor * s[:, None, None, None] * s[:, None]
    return matrix.reshape(-1, 3 * n, 3 * n) + np.diag(np.repeat(omega**2, 3))


def zero_point_energy(tensor, alpha, omega):
    values = np.linalg.eigvalsh(coupling_matrix(tensor, alpha, omega))
    assert values.min() > 0
    return 0.5 * np.sqrt(values).sum(axis=1).mean() - 1.5 * omega.sum()


def energy(cell, frac, sites, kfracs, gamma, surface=1.0):
    alpha, omega, radii = sites
    tensor = ewald_tensor(cell, frac, radii, kfracs, gamma, surface)
    return zero_point_energy(tensor, alpha, omega)


def strain_derivative(cell, frac, sites, kfracs, gamma, surface=1.0):
    """Analytic dE/d eps: real part, reciprocal part, k response, dE/dv_i.

    The k response is contained in the sum of the first two parts.
    v_i is a relative atomic volume: alpha_i ~ v_i, radius_i ~ v_i^(1/3).
    """
    alpha, omega, radii = sites
    n, nk = len(alpha), len(kfracs)
    volume = abs(np.linalg.det(cell))
    recip = 2 * np.pi * np.linalg.inv(cell).T
    kcart = kfracs @ recip
    tensor = ewald_tensor(cell, frac, radii, kfracs, gamma, surface)
    values, vectors = np.linalg.eigh(coupling_matrix(tensor, alpha, omega))
    inverse_root = ((vectors / np.sqrt(values)[:, None, :])
                    @ vectors.conj().transpose(0, 2, 1))
    s = omega * np.sqrt(alpha)
    weight = (inverse_root.conj().reshape(nk, n, 3, n, 3)
              * s[:, None, None, None] * s[:, None] / (4 * nk))
    real_part, recip_part = np.zeros((3, 3)), np.zeros((3, 3))
    k_response, by_volume = np.zeros((3, 3)), np.zeros(n)
    for i in range(n):
        for j in range(n):
            sep, d = images(cell, frac, i, j, GRID)
            reach = BETA * (radii[i] + radii[j])
            phase = np.exp(-2j * np.pi * sep @ kfracs.T)
            pair_weight = weight[:, i, :, j, :].reshape(nk, 9)
            y = (phase @ pair_weight).real.reshape(-1, 3, 3)
            gradient, by_reach = real_kernel_slopes(d, reach, gamma)
            real_part += np.einsum("lcd,lacd->la", y, gradient).T @ d
            kernel = real_kernel(d, reach, gamma).reshape(-1, 9)
            for a in range(3):
                turned = (phase @ (1j * kcart[:, a:a + 1] * pair_weight)).real
                k_response[a] += np.sum(turned * kernel, axis=1) @ d
            reach_slope = np.sum(y * by_reach)
            half = 0.5 * np.sum(weight[:, i, :, j, :]
                                * tensor[:, i, :, j, :]).real
            for site in (i, j):
                by_volume[site] += BETA * radii[site] / 3 * reach_slope + half
    structure = structure_phases(frac)
    for m, kfrac in enumerate(kfracs):
        q = (GRID + kfrac) @ recip
        q2 = np.sum(q * q, axis=1)
        ok = q2 > 1e-18
        q, q2 = q[ok], q2[ok]
        factor = 4 * np.pi / volume * np.exp(-q2 / (4 * gamma**2)) / q2
        flat = weight[m].transpose(0, 2, 1, 3).reshape(n * n, 9)
        z = (structure[ok] @ flat).real.reshape(-1, 3, 3)
        zq = np.einsum("gcd,gd->gc", z + z.transpose(0, 2, 1), q)
        qzq = 0.5 * np.sum(q * zq, axis=1)
        bend = 2 * qzq * (1 / q2 + 1 / (4 * gamma**2))
        slope_q = factor[:, None] * (zq - bend[:, None] * q)
        recip_part -= q.T @ slope_q + EYE * (factor @ qzq)
        k_response -= np.outer(kcart[m], slope_q.sum(axis=0))
        if not ok.all():
            trace = np.einsum("icjc->", weight[m]).real
            recip_part -= EYE * surface * 4 * np.pi / (3 * volume) * trace
    return real_part, recip_part, k_response, by_volume


def shifted_mesh(m):
    line = (np.arange(m) + 0.5) / m - 0.5
    return np.stack(np.meshgrid(line, line, line, indexing="ij"),
                    axis=-1).reshape(-1, 3)


def slope(function, h=2e-3):
    """Fourth-order central difference at zero."""
    return (8 * (function(h) - function(-h))
            - function(2 * h) + function(-2 * h)) / (12 * h)


def deform(cell, eps):
    return cell @ (EYE + eps).T


def show(label, matrix, digits):
    for name, row in zip("xyz", matrix):
        print(f"{label} {name}: " + " ".join(f"{v:.{digits}f}" for v in row))


# Model input, atomic units
CELL = np.array([[7.5, 0.0, 0.0], [1.0, 7.0, 0.0], [0.5, 1.5, 8.0]])
FRAC = np.array([[0.0, 0.0, 0.0], [0.45, 0.55, 0.40]])
ALPHA, OMEGA = np.array([12.0, 8.0]), np.array([0.5, 0.6])
RADII = np.array([3.5, 3.2])
SITES = (ALPHA, OMEGA, RADII)
GAMMA, OTHER_GAMMA = 0.25, 0.33
MESH = shifted_mesh(4)
ETA = np.array([[0.6, 0.3, -0.2], [0.1, -0.5, 0.4], [0.2, -0.3, 0.7]])
VOLUME = abs(np.linalg.det(CELL))
BOHR = constants.physical_constants["Bohr radius"][0]
HARTREE = constants.physical_constants["Hartree energy"][0]
TO_GPA = HARTREE / BOHR**3 / 1e9

# All nine components against energy differences
base_energy = energy(CELL, FRAC, SITES, MESH, GAMMA)
real_part, recip_part, k_response, by_volume = strain_derivative(
    CELL, FRAC, SITES, MESH, GAMMA)
total = real_part + recip_part
numeric = np.zeros((3, 3))
for a in range(3):
    for b in range(3):
        unit = np.outer(EYE[a], EYE[b])
        numeric[a, b] = slope(lambda t: energy(
            deform(CELL, t * unit), FRAC, SITES, MESH, GAMMA))
strain_error = np.abs(total - numeric).max()
assert strain_error < 2e-9

# Error of the simple central difference must fall as the square of the step
steps = (0.02, 0.01, 0.005)
step_errors = []
for h in steps:
    plus = energy(deform(CELL, h * ETA), FRAC, SITES, MESH, GAMMA)
    minus = energy(deform(CELL, -h * ETA), FRAC, SITES, MESH, GAMMA)
    step_errors.append(abs((plus - minus) / (2 * h) - np.sum(total * ETA)))
ratios = [step_errors[0] / step_errors[1], step_errors[1] / step_errors[2]]
assert all(3.5 < ratio < 4.5 for ratio in ratios)

# Splitting parameter: parts change, total does not; only total is symmetric
other_real, other_recip, other_k, _ = strain_derivative(
    CELL, FRAC, SITES, MESH, OTHER_GAMMA)
gamma_error = np.abs(other_real + other_recip - total).max()
assert gamma_error < 1e-10
assert np.abs(other_k - k_response).max() < 1e-10
assert np.abs(other_real - real_part).max() > 1e-6
total_skew = np.abs(total - total.T).max()
real_skew = np.abs(real_part - real_part.T).max()
assert total_skew < 1e-10 and real_skew > 1e-7

# Strain at fixed Cartesian k-points lacks exactly the k response
kcart_mesh = MESH @ (2 * np.pi * np.linalg.inv(CELL).T)


def energy_fixed_k(t):
    cell = deform(CELL, t * ETA)
    return energy(cell, FRAC, SITES, kcart_mesh @ cell.T / (2 * np.pi), GAMMA)


fixed_k_slope = slope(energy_fixed_k)
assert abs(fixed_k_slope - np.sum((total - k_response) * ETA)) < 2e-9
assert abs(fixed_k_slope - np.sum(total * ETA)) > 1e-7

# Direct lattice sums, at a general k-point and at the zone centre
direct_results = []
for kfrac in (np.array([0.25, 0.25, 0.25]), np.zeros(3)):
    one_k = kfrac[None, :]
    tensor_error = np.abs(direct_tensor(CELL, FRAC, RADII, kfrac)
                          - ewald_tensor(CELL, FRAC, RADII, one_k, GAMMA)).max()
    assert tensor_error < 1e-7
    parts = strain_derivative(CELL, FRAC, SITES, one_k, GAMMA)
    analytic = np.sum((parts[0] + parts[1]) * ETA)
    direct = slope(lambda t: zero_point_energy(
        direct_tensor(deform(CELL, t * ETA), FRAC, RADII, kfrac),
        ALPHA, OMEGA), h=5e-3)
    assert abs(analytic - direct) < 1e-6
    direct_results.append((tensor_error, analytic, direct))

# Zone centre without macroscopic field, and the directional limit k -> 0
centre = np.zeros((1, 3))
parts = strain_derivative(CELL, FRAC, SITES, centre, GAMMA, surface=0.0)
no_field_slope = np.sum((parts[0] + parts[1]) * ETA)
assert abs(no_field_slope - slope(lambda t: energy(
    deform(CELL, t * ETA), FRAC, SITES, centre, GAMMA, 0.0))) < 2e-9
tiny = np.array([[1e-6, 2e-6, -1e-6]])
direction = (tiny @ (2 * np.pi * np.linalg.inv(CELL).T))[0]
direction /= np.linalg.norm(direction)
jump = (ewald_tensor(CELL, FRAC, RADII, tiny, GAMMA)
        - ewald_tensor(CELL, FRAC, RADII, centre, GAMMA, 0.0))[0]
limit = 4 * np.pi / VOLUME * np.outer(direction, direction)
for i in range(2):
    for j in range(2):
        assert np.abs(jump[i, :, j, :] - limit).max() < 1e-5

# Two k-points of the small cell equal one k-point of the doubled cell
double_cell = np.diag([2.0, 1.0, 1.0]) @ CELL
double_frac = np.concatenate([(FRAC + [shift, 0, 0]) / [2, 1, 1]
                              for shift in (0, 1)])
double_sites = tuple(np.tile(values, 2) for values in SITES)
pair_k = np.array([[0.15, 0.2, 0.1], [0.65, 0.2, 0.1]])
double_k = np.array([[0.3, 0.2, 0.1]])
assert abs(energy(double_cell, double_frac, double_sites, double_k, 0.2)
           - 2 * energy(CELL, FRAC, SITES, pair_k, GAMMA)) < 1e-10
large = strain_derivative(double_cell, double_frac, double_sites, double_k, 0.2)
small = strain_derivative(CELL, FRAC, SITES, pair_k, GAMMA)
assert np.abs(large[0] + large[1] - 2 * (small[0] + small[1])).max() < 1e-9

# Parameters that respond to strain: v_i = 1 + sum_ab chi_i,ab eps_ab
CHI = np.array([[[0.5, 0.1, 0.0], [0.1, 0.4, 0.0], [0.0, 0.0, 0.3]],
                [[0.4, 0.0, 0.1], [0.0, 0.3, 0.0], [0.1, 0.0, 0.5]]])


def energy_responding(t):
    v = 1 + t * np.einsum("iab,ab->i", CHI, ETA)
    sites = (ALPHA * v, OMEGA, RADII * np.cbrt(v))
    return energy(deform(CELL, t * ETA), FRAC, sites, MESH, GAMMA)


responding = total + np.einsum("i,iab->ab", by_volume, CHI)
assert abs(slope(energy_responding) - np.sum(responding * ETA)) < 2e-9

lowest = np.linalg.eigvalsh(coupling_matrix(
    ewald_tensor(CELL, FRAC, RADII, MESH, GAMMA), ALPHA, OMEGA)).min()

show("cell vector (bohr)", CELL, 1)
for i in range(2):
    print(f"site {i + 1}: fractions {FRAC[i]}, alpha {ALPHA[i]} bohr^3,",
          f"omega {OMEGA[i]} hartree, radius {RADII[i]} bohr")
print(f"damping: beta {BETA}, steepness {STEEP}")
print(f"cell volume: {VOLUME:.1f} bohr^3; gamma {GAMMA} and {OTHER_GAMMA} 1/bohr")
print(f"main mesh: {len(MESH)} k-points (4x4x4, shifted)")
print(f"lowest mode frequency on main mesh: {np.sqrt(lowest):.5f} hartree")
print(f"MBD energy per cell: {1e3 * base_energy:.6f} mHa")
show("real-space dE/deps (mHa)", 1e3 * real_part, 6)
show("reciprocal dE/deps (mHa)", 1e3 * recip_part, 6)
show("total dE/deps (mHa)", 1e3 * total, 6)
show("finite-strain dE/deps (mHa)", 1e3 * numeric, 6)
print(f"largest deviation, analytic-finite strain: {strain_error:.1e} hartree")
show("k response, inside total (mHa)", 1e3 * k_response, 6)
print(f"xx real/reciprocal at gamma {OTHER_GAMMA}: "
      f"{1e3 * other_real[0, 0]:.6f} / {1e3 * other_recip[0, 0]:.6f} mHa")
print(f"change of total with gamma: {gamma_error:.1e} hartree")
print(f"asymmetry of real part: {1e3 * real_skew:.6f} mHa; "
      f"of total: {total_skew:.1e} hartree")
show("test strain direction eta", ETA, 1)
print(f"slope along eta: {1e3 * np.sum(total * ETA):.6f} mHa; "
      f"at fixed Cartesian k: {1e3 * fixed_k_slope:.6f} mHa")
for h, error in zip(steps, step_errors):
    print(f"central difference, step {h}: error {1e6 * error:.4f} microhartree")
print(f"error ratios on halving: {ratios[0]:.3f}, {ratios[1]:.3f}")
for name, (err, ana, ref) in zip(("k=(1/4,1/4,1/4)", "Gamma, sphere"),
                                 direct_results):
    print(f"{name}: tensor deviation {err:.1e} bohr^-3; slope Ewald "
          f"{1e3 * ana:.5f}, direct {1e3 * ref:.5f} mHa")
print(f"Gamma, no macroscopic field: slope {1e3 * no_field_slope:.5f} mHa")
show("stress (GPa)", total / VOLUME * TO_GPA, 5)
print(f"pressure: {-np.trace(total) / 3 / VOLUME * TO_GPA:.5f} GPa")
print("dE/dv for sites 1, 2: "
      + ", ".join(f"{1e3 * value:.5f}" for value in by_volume) + " mHa")
for i in range(2):
    print(f"volume response chi, site {i + 1}: {CHI[i].tolist()}")
show("stress with volume response (GPa)", responding / VOLUME * TO_GPA, 5)
for m in (2, 4, 6, 8):
    mesh = shifted_mesh(m)
    parts = strain_derivative(CELL, FRAC, SITES, mesh, GAMMA)
    mesh_energy = energy(CELL, FRAC, SITES, mesh, GAMMA)
    mean_stress = np.trace(parts[0] + parts[1]) / 3 / VOLUME * TO_GPA
    mean_k = np.trace(parts[2]) / 3 / VOLUME * TO_GPA
    print(f"mesh {m}^3: E {1e3 * mesh_energy:.6f} mHa, mean stress "
          f"{mean_stress:.6f} GPa, its k response {mean_k:.6f} GPa")
print("finished without a failed check")
```

Output:

```
cell vector (bohr) x: 7.5 0.0 0.0
cell vector (bohr) y: 1.0 7.0 0.0
cell vector (bohr) z: 0.5 1.5 8.0
site 1: fractions [0. 0. 0.], alpha 12.0 bohr^3, omega 0.5 hartree, radius 3.5 bohr
site 2: fractions [0.45 0.55 0.4 ], alpha 8.0 bohr^3, omega 0.6 hartree, radius 3.2 bohr
damping: beta 0.8, steepness 6.0
cell volume: 420.0 bohr^3; gamma 0.25 and 0.33 1/bohr
main mesh: 64 k-points (4x4x4, shifted)
lowest mode frequency on main mesh: 0.46429 hartree
MBD energy per cell: -4.266510 mHa
real-space dE/deps (mHa) x: 1.475341 0.156946 -0.140224
real-space dE/deps (mHa) y: 0.156895 1.594529 0.234007
real-space dE/deps (mHa) z: -0.139942 0.234095 1.391429
reciprocal dE/deps (mHa) x: 3.596162 0.159327 -0.097703
reciprocal dE/deps (mHa) y: 0.159378 3.684831 0.256092
reciprocal dE/deps (mHa) z: -0.097986 0.256003 3.594387
total dE/deps (mHa) x: 5.071503 0.316273 -0.237927
total dE/deps (mHa) y: 0.316273 5.279360 0.490099
total dE/deps (mHa) z: -0.237927 0.490099 4.985815
finite-strain dE/deps (mHa) x: 5.071503 0.316273 -0.237927
finite-strain dE/deps (mHa) y: 0.316273 5.279360 0.490099
finite-strain dE/deps (mHa) z: -0.237927 0.490099 4.985815
largest deviation, analytic-finite strain: 2.5e-12 hartree
k response, inside total (mHa) x: -0.879625 -0.001010 0.000039
k response, inside total (mHa) y: -0.047146 -1.206494 0.002143
k response, inside total (mHa) z: 0.032190 0.135129 -0.491263
xx real/reciprocal at gamma 0.33: -2.359244 / 7.430747 mHa
change of total with gamma: 6.9e-17 hartree
asymmetry of real part: 0.000282 mHa; of total: 8.1e-19 hartree
test strain direction eta x: 0.6 0.3 -0.2
test strain direction eta y: 0.1 -0.5 0.4
test strain direction eta z: 0.2 -0.3 0.7
slope along eta: 4.068812 mHa; at fixed Cartesian k: 4.375492 mHa
central difference, step 0.02: error 0.7614 microhartree
central difference, step 0.01: error 0.1905 microhartree
central difference, step 0.005: error 0.0476 microhartree
error ratios on halving: 3.998, 3.999
k=(1/4,1/4,1/4): tensor deviation 1.2e-10 bohr^-3; slope Ewald 4.35333, direct 4.35333 mHa
Gamma, sphere: tensor deviation 1.2e-11 bohr^-3; slope Ewald -1.51005, direct -1.51005 mHa
Gamma, no macroscopic field: slope 70.67708 mHa
stress (GPa) x: 0.35526 0.02215 -0.01667
stress (GPa) y: 0.02215 0.36982 0.03433
stress (GPa) z: -0.01667 0.03433 0.34926
pressure: -0.35811 GPa
dE/dv for sites 1, 2: -2.76344, -2.34878 mHa
volume response chi, site 1: [[0.5, 0.1, 0.0], [0.1, 0.4, 0.0], [0.0, 0.0, 0.3]]
volume response chi, site 2: [[0.4, 0.0, 0.1], [0.0, 0.3, 0.0], [0.1, 0.0, 0.5]]
stress with volume response (GPa) x: 0.19266 0.00280 -0.03312
stress with volume response (GPa) y: 0.00280 0.24303 0.03433
stress with volume response (GPa) z: -0.03312 0.03433 0.20892
mesh 2^3: E -3.883081 mHa, mean stress 0.318264 GPa, its k response -0.110090 GPa
mesh 4^3: E -4.266510 mHa, mean stress 0.358112 GPa, its k response -0.060182 GPa
mesh 6^3: E -4.271255 mHa, mean stress 0.358936 GPa, its k response -0.058009 GPa
mesh 8^3: E -4.271624 mHa, mean stress 0.359032 GPa, its k response -0.057319 GPa
finished without a failed check
```
